# Why the correlation energy of beryllium-like ions grows linearly with Z

Strip chlorine of all but four electrons. In a small s,p basis, the nonrelativistic correlation energy of the resulting ion Cl¹³⁺ is −6.827 eV. Four electrons around a model nucleus with $Z=200$ have −65.303 eV in the same basis. Two electrons behave differently: between $Z=100$ and $Z=200$ their correlation energy hardly changes. What makes it grow when two more electrons are added?

Here the correlation energy is the exact nonrelativistic energy minus the restricted Hartree-Fock energy of 1s²2s², for a fixed point nucleus. The result to be derived is

$$E_{\rm corr}(Z)=aZ+b+O(1/Z),\qquad a\approx-0.0117\ \text{hartree}.$$

The linear law is thus the leading term at large $Z$, not the whole correlation energy. Algebra is in atomic units.

## What survives at order Z

Put $\mathbf r=\boldsymbol\rho/Z$. The kinetic energy gains a factor $Z^2$, the nuclear attraction becomes $-Z^2/\rho$, and the repulsion becomes $Z/\rho_{12}$. Hence

$$H=Z^2\left(H_0+\frac1Z V\right),\qquad V=\sum_{i<j}\frac1{\rho_{ij}},$$

where $H_0$ describes independent electrons in a hydrogen field. First-order energies in $V$ contribute at order $Z$, second-order energies at order $Z^0$.

The lowest four-electron level of $H_0$ has two electrons in 1s and two in the $n=2$ shell, with energy $2(-\tfrac12)+2(-\tfrac18)=-\tfrac54$. Since 2s and 2p are degenerate, 1s²2s², 1s²2s2p and 1s²2p² all belong to it. An ordinary second-order sum would have a zero denominator between 2s² and 2p², so $V$ must first be diagonalized inside the level.

$V$ conserves parity, orbital angular momentum and spin. The state $|A\rangle=$ 1s²2s² is even and has $L=S=0$. The 2s2p states are odd. Of the nine products $p_ip_j$, the one rotationally invariant combination is

$$|B\rangle:\quad \frac1{\sqrt3}\sum_{i=x,y,z}p_i(1)p_i(2).$$

It is symmetric in the two electrons and therefore a spin singlet. The problem is a 2×2 matrix.

## The matrix elements

Write $(ab|cd)$ for the repulsion between the densities $ab$ and $cd$, and expand

$$\frac1{\rho_{12}}=\sum_k\frac{r_<^k}{r_>^{k+1}}P_k(\mathbf n\cdot\mathbf n').$$

$F^k$ and $G^k$ are the radial integrals of $r_<^k/r_>^{k+1}$ with direct densities $P_a^2,P_b^2$ and with the exchange density $P_aP_b$ taken twice; $P=rR$ is the radial function.

**Exchange between s and p.** The angular factor is

$$\frac{3}{16\pi^2}\iint n_in'_i(\mathbf n\cdot\mathbf n')\,d\Omega\,d\Omega'
=\frac{3}{16\pi^2}\left(\frac{4\pi}{3}\right)^2=\frac13 ,$$

so $(sp_i|sp_i)=G^1/3$.

**Repulsion within 2p².** In $\tfrac13\sum_{ij}(p_ip_j|p_ip_j)$ the angular functions sum to $(3/4\pi)^2(\mathbf n\cdot\mathbf n')^2$. With $x=\mathbf n\cdot\mathbf n'$ and $x^2=\tfrac13+\tfrac23P_2(x)$,

$$3\cdot\frac12\int_{-1}^{1}x^2\left[F^0+F^2P_2(x)\right]dx=F^0+\frac25F^2 .$$

**Core and valence together.** Each valence electron has a direct repulsion with both 1s electrons and exchange with the one of equal spin. Therefore

$$V_{AA}=F^0(1s,1s)+4F^0(1s,2s)-2G^0(1s,2s)+F^0(2s,2s),$$

$$V_{BB}=F^0(1s,1s)+4F^0(1s,2p)-\tfrac23G^1(1s,2p)+F^0(2p,2p)+\tfrac25F^2(2p,2p).$$

**Coupling.** Three equal terms meet one normalization factor:

$$W=\frac1{\sqrt3}\sum_i(2s\,p_i|2s\,p_i)=\frac{3}{\sqrt3}\frac{G^1(2s,2p)}3=\frac{G^1(2s,2p)}{\sqrt3}.$$

## First contribution: the core separates 2s² from 2p²

The radial functions are

$$P_{1s}=2re^{-r},\quad P_{2s}=\frac{r-r^2/2}{\sqrt2}e^{-r/2},\quad P_{2p}=\frac{r^2}{\sqrt{24}}e^{-r/2}.$$

All integrals below reduce to $\int_0^\infty r^ne^{-cr}dr=n!/c^{n+1}$.

The charge of one 1s electron inside $r$ is $1-e^{-2r}(1+2r+2r^2)$, and the outer charge contributes $e^{-2r}(1+2r)$ to the potential. Together,

$$U(r)=\frac1r-e^{-2r}\left(1+\frac1r\right).$$

Both $n=2$ orbitals have $\langle1/r\rangle=\tfrac14$. They differ in the penetration term:

$$F^0(1s,2s)=\frac14-\frac12\int_0^\infty\left(r-\frac34r^3+\frac14r^4\right)e^{-3r}dr=\frac14-\frac{13}{324}=\frac{17}{81},$$

$$F^0(1s,2p)=\frac14-\frac1{24}\int_0^\infty(r^4+r^3)e^{-3r}dr=\frac14-\frac7{972}=\frac{59}{243}.$$

The 2s electron has more density inside the core, where the repulsion falls below $1/r$, and so it is repelled less.

For exchange, $P_{1s}P_{2s}=\sqrt2(r^2-r^3/2)e^{-3r/2}$. Its integral from 0 to $r$ is $\sqrt2(r^3/3)e^{-3r/2}$, as differentiation confirms. The regions $r_1<r_2$ and $r_2<r_1$ contribute equally, which gives a factor 2:

$$G^0(1s,2s)=\frac43\int_0^\infty\left(r^4-\frac{r^5}2\right)e^{-3r}dr=\frac{16}{729}.$$

With $P_{1s}P_{2p}=r^3e^{-3r/2}/\sqrt6$, integrate the outer radius first, using $\int_s^\infty re^{-3r/2}dr=(\tfrac23s+\tfrac49)e^{-3s/2}$:

$$G^1(1s,2p)=\frac13\int_0^\infty s^4\left(\frac23s+\frac49\right)e^{-3s}ds=\frac{112}{2187}.$$

The core part of the gap $\Delta=V_{BB}-V_{AA}$ is

$$4\left(\frac{59}{243}-\frac{17}{81}\right)+\frac{32}{729}-\frac{224}{6561}
=\frac{864+288-224}{6561}=\frac{928}{6561}.$$

In eV per unit $Z$, the direct terms give $4(6.607-5.711)=3.58$, the loss of 2s exchange adds 1.19, and the 2p exchange removes 0.93. The sum is about 3.85 eV. The 1s-1s repulsion has cancelled.

## Second contribution: repulsion within the valence pair

Again integrate the outer radius first. For 2p²,

$$F^0(2p,2p)=\frac1{288}\int_0^\infty s^4(s^3+3s^2+6s+6)e^{-2s}ds=\frac{93}{512},$$

$$F^2(2p,2p)=\frac1{288}\int_0^\infty s^6(s+1)e^{-2s}ds=\frac{45}{512}.$$

For 2s², the outer integral of $P_{2s}^2/r$ is $\tfrac18(s^3-s^2+2s+2)e^{-s}$. Multiplication by $2P_{2s}^2$ gives

$$F^0(2s,2s)=\frac1{32}\int_0^\infty(s^7-5s^6+10s^5-10s^4+8s^2)e^{-2s}ds=\frac{77}{512}.$$

The valence part of the gap is

$$\frac{93-77}{512}+\frac25\cdot\frac{45}{512}=\frac{16+18}{512}=\frac{17}{256},$$

or about 1.81 eV per unit $Z$, roughly half of the core part. In total,

$$\Delta=\frac{928}{6561}+\frac{17}{256},$$

which is 5.656 eV per unit $Z$.

## Third contribution: the coupling

Here $P_{2s}P_{2p}=(r^3-r^4/2)e^{-r}/\sqrt{48}$, and

$$\int_s^\infty\left(r-\frac{r^2}2\right)e^{-r}dr=-\frac{s^2}2e^{-s}.$$

Therefore

$$G^1(2s,2p)=\frac1{24}\int_0^\infty\left(s^4-\frac{s^5}2\right)\left(-\frac{s^2}2\right)e^{-2s}ds=\frac{45}{512},
\qquad W=\frac{15\sqrt3}{512}.$$

This is 1.381 eV per unit $Z$, a quarter of the gap.

## Weighing gap against coupling

Measure the eigenvalue from $V_{AA}$ and call it $a$. The determinant condition is

$$(0-a)(\Delta-a)-W^2=0\quad\Longrightarrow\quad a^2-\Delta a-W^2=0,$$

with lower root

$$a=\frac\Delta2-\sqrt{\frac{\Delta^2}4+W^2}.$$

In eV, $a=2.8279-\sqrt{2.8279^2+1.3808^2}=-0.3191$ per unit $Z$, or −0.01173 hartree.

The quadratic can also be written $a=-W^2/(\Delta+|a|)$. Dropping $|a|$ gives the perturbative estimate $-W^2/\Delta=-0.3371$ eV, which is too large in magnitude by about 6% of $|a|$.

The first row of the eigenvalue equation gives the amplitude ratio $c_B/c_A=a/W$. With $s=\sqrt{\Delta^2+4W^2}$ we have $a^2=(s-\Delta)^2/4$ and $W^2=(s-\Delta)(s+\Delta)/4$, so the weight of 2p² is

$$\frac{a^2}{a^2+W^2}=\frac{s-\Delta}{2s}=0.051 .$$

In the physical Hamiltonian the gap is $\Delta Z$ and the coupling $WZ$. Their ratio does not depend on $Z$, so at leading order about 5% of 2p² remains however strong the nucleus is. The energy gained by this fixed mixing is proportional to $Z$.

## What Hartree-Fock already contains

The coefficient $a$ belongs to the correlation energy only if Hartree-Fock misses it entirely at order $Z$. With s-type orbitals, the large-$Z$ limit of the determinant is hydrogenic 1s²2s², and the other s levels lie a finite distance away in scaled energy. Repulsion changes the orbitals by $O(1/Z)$. Because the Hartree-Fock energy is stationary, this changes the scaled energy by $O(1/Z^2)$, hence the physical energy by $O(1)$:

$$E_{\rm HF}=-\frac54Z^2+V_{AA}Z+O(1),\qquad
E=-\frac54Z^2+(V_{AA}+a)Z+O(1).$$

Subtraction leaves $aZ$.

Could a determinant use the degeneracy by giving the two valence electrons, with opposite spins, different 2s-2p hybrids? A numerical search over such products, with the 1s² core fixed, found no energy below $V_{AA}=42.749$ eV per unit $Z$. Within this family of real hybrids, a single determinant recovers none of the gain.

## Removing the cause

Suppose 2p lay above 2s by $\varepsilon Z^2$. The gap would become $2\varepsilon Z^2+\Delta Z$ while the coupling stayed $WZ$. For a gap much larger than the coupling, the gain is

$$-\frac{W^2Z^2}{2\varepsilon Z^2+\Delta Z}\longrightarrow-\frac{W^2}{2\varepsilon},$$

a constant. The two-electron ion is similar: its lowest level 1s² is not degenerate, so the exact and Hartree-Fock energies agree through order $Z$.

The numerical check compares these cases by full configuration interaction (CI) in an s,p basis containing the hydrogenic 1s, 2s and 2p. The slopes of the correlation energy between $Z=100$ and $Z=200$, in eV per unit $Z$, are:

- four electrons: −0.3192, against the derived −0.3191;
- four electrons without p functions: 0.00001;
- four electrons with p raised by $0.05Z^2$ hartree: −0.00017;
- two electrons: zero to the five decimals printed.

The linear growth thus requires both the p functions and their degeneracy with 2s at order $Z^2$. A splitting that grows only like $Z$ adds to $\Delta$ in the quadratic and reduces the slope without removing it: with p raised by $0.1Z$ hartree, $\Delta$ becomes $\Delta+0.2$ and the slope is −0.17 eV per unit $Z$.

## How much of the chlorine ion this explains

For Cl¹³⁺, Hartree-Fock gives −9125.500 eV and full CI in the s,p basis −9132.327 eV. The difference divides as

$$-6.827\ \text{eV}=\underbrace{17\times(-0.3191)\ \text{eV}}_{-5.425\ \text{eV}}+(-1.402\ \text{eV}).$$

The linear term supplies about 80%. The remainder collects $b$ and the terms in $1/Z$; with the unrounded $a$, $E_{\rm corr}-aZ$ is −1.465, −1.477 and −1.482 eV at $Z=50$, 100 and 200, and removing the $1/Z$ term, $2(-1.482)-(-1.477)$, gives $b\approx-1.49$ eV in this basis. The intercept of the straight line through $Z=100$ and $200$, −1.47 eV, still contains the $1/Z$ term. Because of $b$, the ratio $E_{\rm corr}/Z$ approaches its limit slowly: it is −0.402 eV at $Z=17$ and still −0.327 eV at $Z=200$.

The basis has no d or higher functions. Adding them would lower the CI energy and leave the s-orbital Hartree-Fock energy unchanged, so they would increase the magnitude of the remainder and lower the 80% share. The s,p part is also small (six s and three p radial functions), so the remainder and the share are values for this basis only. A larger s,p basis (17 s and 10 p functions) moves the correlation energy of Cl¹³⁺ by about −0.12 eV, to −6.95 eV, and the $Z=200$ value by about −0.1 eV; d functions add about −0.18 eV at $Z=17$ and bring the linear share down to about 76%. The coefficient $a$ is unaffected, since the degenerate level contains no d orbitals.

Relativity sets another limit. The one-electron Dirac equation splits 2p into two levels. The 2p₁/₂ level stays degenerate with 2s and 2p₃/₂ moves up. At $Z=17$ the splitting is 3.8 eV; a pair promoted to 2p₃/₂ pays it twice, 8% of $\Delta Z=96$ eV, and including it in the valence matrix reduces the mixing gain from 5.43 to about 5.19 eV. At $Z=50$ it is 309 eV against 283 eV, and a matrix that treats all three p orbitals as degenerate with 2s no longer describes the real ion. The values at $Z=100$ and $200$ therefore establish the nonrelativistic limit and are not predictions for heavy ions.

## Computed results

```
Slater integrals for Z = 1:
  F0(1s,1s) = 5/8 hartree; quadrature 17.00712 eV
  F0(1s,2s) = 17/81 hartree; quadrature 5.71103 eV
  G0(1s,2s) = 16/729 hartree; quadrature 0.59723 eV
  F0(2s,2s) = 77/512 hartree; quadrature 4.09234 eV
  F0(1s,2p) = 59/243 hartree; quadrature 6.60688 eV
  G1(1s,2p) = 112/2187 hartree; quadrature 1.39354 eV
  F0(2p,2p) = 93/512 hartree; quadrature 4.94269 eV
  F2(2p,2p) = 45/512 hartree; quadrature 2.39163 eV
  G1(2s,2p) = 45/512 hartree; quadrature 2.39163 eV
First-order matrix, per unit Z:
  V_AA (1s2 2s2)        42.7491 eV
  V_BB (1s2 2p2, 1S)    48.4050 eV
  gap D                 5.6558 eV
  coupling W            1.3808 eV
  lower root            42.4300 eV
  lowest of 16 states   42.4300 eV
  best single product   42.7491 eV
  coefficient a         -0.011727 hartree = -0.3191 eV
  estimate -W^2/D       -0.3371 eV
  weight of 2p2         5.07 percent
Slopes between Z = 100 and 200, s,p basis, per unit Z:
  Hartree-Fock (after removing -5Z^2/4) 42.7493 eV
  correlation, four electrons  -0.3192 eV
  same, no p functions         0.00001 eV
  same, 2p raised by 0.05 Z^2 hartree: -0.00017 eV
  two electrons                -0.00000 eV
Intercept b, s,p basis, from these two Z: -1.472 eV
Correlation energy in the s,p basis (nonrelativistic):
  Z = 17: E_corr -6.827 eV, E_corr/Z -0.4016 eV
  Z = 50: E_corr -17.420 eV, E_corr/Z -0.3484 eV
  Z = 100: E_corr -33.387 eV, E_corr/Z -0.3339 eV
  Z = 200: E_corr -65.303 eV, E_corr/Z -0.3265 eV
Chlorine ion Cl13+, Z = 17:
  Hartree-Fock energy   -9125.500 eV
  full CI energy (s,p)  -9132.327 eV
  linear term a*Z       -5.425 eV
  remainder             -1.402 eV
  linear share          79.5 percent
One-electron Dirac 2p splitting beside the gap D*Z:
  Z = 17: splitting 3.82 eV, D*Z 96.15 eV
  Z = 50: splitting 308.86 eV, D*Z 282.79 eV
```
